# The ground level and Balmer limits of Loudon's one-dimensional hydrogen atom, part 1

(Sections cited here and not found follow in the second part.)

## The bound-state conditions

An electron on a line, bound by the potential $-1/(|x|+a)$ with $a=0.01$ Å, has its lowest level at $-205.3$ eV and its next level at $-12.75$ eV. When $a$ is reduced to $0.0001$ Å, the lowest level drops to $-1444.7$ eV, but the next one settles at $-13.595$ eV, close to the $-13.606$ eV of the ordinary hydrogen atom with a fixed nucleus. One change in the potential thus sends one level far down and leaves its neighbour almost where it was. The difference comes from the behaviour of the two wave functions at the origin, and it can be followed analytically.

The algebra is in atomic units, so $a$ is a number of bohr and energies are in hartree. The electron has the free mass, obeys the non-relativistic Schrödinger equation and moves in one dimension:

$$
-\frac12 u''(x)-\frac{1}{|x|+a}\,u(x)=E\,u(x),\qquad a>0 .
$$

A bound state has $E<0$, which allows us to write

$$
E=-\frac{1}{2\nu^2},\qquad \nu>0,\qquad \kappa=\frac1\nu ,
$$

where $\kappa$ is the decay rate of the wave function far from the origin, up to a power of $x$. In the ordinary hydrogen atom $\nu$ would be the principal quantum number. Here it need not be an integer. We also use $L=\ln(1/a)$, with $a$ in bohr.

Two square-integrable solutions $u_1,u_2$ at the same energy have a Wronskian $u_1u_2'-u_1'u_2$ that is constant in $x$ and vanishes at infinity. It is therefore zero, the two solutions are proportional, and each level is non-degenerate. Since the potential is even, $u(-x)$ is a solution whenever $u(x)$ is, and so each bound state is even or odd. For $a>0$ the potential is finite at the origin, $u''$ is finite there, and $u'$ is continuous. It suffices to solve for $x>0$ with

$$
u'(0)=0\ \text{ (even)},\qquad u(0)=0\ \text{ (odd)}.
$$

On this half-line we put $z=2(x+a)/\nu$. Then $d^2/dx^2=(4/\nu^2)\,d^2/dz^2$ and $1/(x+a)=2/(\nu z)$. The equation $u''=[1/\nu^2-2/(x+a)]u$ becomes, after multiplication by $\nu^2/4$,

$$
\frac{d^2u}{dz^2}=\left(\frac14-\frac{\nu}{z}\right)u. \tag{1}
$$

The cutoff has disappeared from the equation. It survives in the place where the boundary condition is imposed, $z=2a/\nu$. We therefore need the solution of (1) that decays at large $z$, and in particular its form at small $z$.

Near $z=0$ equation (1) has two independent solutions. One vanishes there:

$$
s_\nu(z)=z-\tfrac12\nu z^2+\dots
$$

Its second derivative starts with $-\nu$, which equals $-(\nu/z)\,z$, as (1) demands. The other tends to 1. Its second derivative must start with $-\nu/z$, and two integrations produce a logarithm. The integration constant multiplies a term in $z$, which is a multiple of $s_\nu$ to this order, and we choose it so that no bare term in $z$ is present:

$$
p_\nu(z)=1-\nu z\ln z+O(z^2\ln z),\qquad
p_\nu'(z)=-\nu\ln z-\nu+O(z\ln z).
$$

These estimates hold uniformly as long as $\nu$ stays below some fixed bound. If the decaying solution does not vanish at $z=0$, we can scale it to be 1 there, and then

$$
f_\nu(z)=p_\nu(z)+C_\nu\,s_\nu(z). \tag{2}
$$

All information about the decay at infinity now sits in the one number $C_\nu$.

To find it for $0<\nu<1$, write $u=z\,e^{-z/2}J(z)$. With $g=zJ$ and $u=e^{-z/2}g$ we have $u''=e^{-z/2}(g''-g'+g/4)$, so (1) gives $g''-g'+(\nu/z)g=0$. Inserting $g'=J+zJ'$ and $g''=2J'+zJ''$ yields

$$
zJ''+(2-z)J'-(1-\nu)J=0 .
$$

A solution is

$$
J(z)=\int_0^\infty e^{-zt}\varphi(t)\,dt,\qquad \varphi(t)=\left(\frac{1+t}{t}\right)^{\nu}.
$$

To verify it, insert the integral. Each derivative brings down a factor $-t$, so the left side is

$$
\int_0^\infty e^{-zt}\left[z\,t(1+t)-2t-(1-\nu)\right]\varphi\,dt .
$$

In the first term $z\,e^{-zt}=-\,d(e^{-zt})/dt$, and we integrate by parts. The boundary terms vanish, because $t(1+t)\varphi=t^{1-\nu}(1+t)^{1+\nu}$ goes to zero at $t=0$ for $\nu<1$. What remains is the derivative

$$
\frac{d}{dt}\left[t^{1-\nu}(1+t)^{1+\nu}\right]=\varphi\left[(1-\nu)(1+t)+(1+\nu)t\right]=\varphi\,(1-\nu+2t),
$$

which cancels the other two terms. At large $z$ small $t$ dominates, $J$ falls like $z^{\nu-1}$, and $u$ behaves like $z^\nu e^{-z/2}$. This is the decaying solution, known up to a factor as a Whittaker function.

For small $z$ we separate from $\varphi$ its slowly decaying part at large $t$:

$$
J=\int_0^\infty e^{-zt}dt+\nu\int_0^\infty\frac{e^{-zt}}{1+t}dt
+\int_0^\infty e^{-zt}\left[\varphi-1-\frac{\nu}{1+t}\right]dt .
$$

The first integral is $1/z$. The second is $e^zE_1(z)$, where $E_1(z)=\int_z^\infty e^{-y}dy/y$. Integrating by parts gives $E_1(z)=-e^{-z}\ln z+\int_z^\infty e^{-y}\ln y\,dy$, and since $\int_0^\infty e^{-y}\ln y\,dy=-\gamma$, with $\gamma=0.5772\ldots$ Euler's constant, $E_1(z)\to-\ln z-\gamma$. In the third integral the bracket falls like $1/t^2$, so we may set $z=0$. Call the result $K$. With $\sigma=t/(1+t)$ we have $\varphi=\sigma^{-\nu}$, $1/(1+t)=1-\sigma$ and $dt=d\sigma/(1-\sigma)^2$, hence

$$
K=\int_0^1\frac{\sigma^{-\nu}-1-\nu(1-\sigma)}{(1-\sigma)^2}\,d\sigma .
$$

Since $1/(1-\sigma)^2$ is the derivative of $\sigma/(1-\sigma)$, another integration by parts is possible. The numerator is of order $(1-\sigma)^2$ at $\sigma=1$, and $\sigma^{1-\nu}\to0$ at $\sigma=0$, so the boundary terms vanish again. The derivative of the numerator is $-\nu\sigma^{-\nu-1}+\nu$, and

$$
K=\nu\int_0^1\frac{\sigma^{-\nu}-\sigma}{1-\sigma}\,d\sigma
=\nu\left[1-\int_0^1\frac{1-\sigma^{-\nu}}{1-\sigma}\,d\sigma\right].
$$

Expanding $1/(1-\sigma)$ in powers of $\sigma$ and integrating term by term turns the last integral into the series of the digamma function $\psi$:

$$
\psi(1-\nu)+\gamma=\sum_{k=1}^\infty\left(\frac1k-\frac1{k-\nu}\right). \tag{3}
$$

Thus $K=\nu[1-\gamma-\psi(1-\nu)]$. Adding the three parts,

$$
J(z)=\frac1z-\nu\left[\ln z+\psi(1-\nu)+2\gamma-1\right]+\dots
$$

Multiplication by $z\,e^{-z/2}=z-z^2/2+\dots$ gives a function that equals 1 at $z=0$, as (2) requires. Its bare term in $z$ is

$$
C_\nu=-\frac12-\nu\left[\psi(1-\nu)+2\gamma-1\right]. \tag{4}
$$

The integral for $J$ diverges at $t=0$ when $\nu\ge1$, so larger $\nu$ need a further argument. Let $f$ be a decaying solution of (1) for some $\nu$, and form

$$
v=\left(\frac z2-\nu\right)f-zf' .
$$

Using $f''=(1/4-\nu/z)f$, we obtain

$$
v'=\left(\frac12+\nu-\frac z4\right)f+\left(\frac z2-\nu-1\right)f' ,
$$

$$
v''=\left[\frac z8-\frac{3\nu}4-\frac12+\frac{\nu(\nu+1)}z\right]f+\left(\nu+1-\frac z4\right)f' .
$$

The product $[1/4-(\nu+1)/z]\,v$ has the same two coefficients, so $v$ solves (1) with $\nu$ replaced by $\nu+1$. It decays because $f$ does. Inserting $f=1-\nu z\ln z+C_\nu z+\dots$ gives

$$
v=-\nu+z\left[\frac12+\nu-(\nu+1)C_\nu+\nu(\nu+1)\ln z\right]+\dots
$$

Division by $-\nu$ restores the value 1 at the origin, and the bare term in $z$ becomes

$$
C_{\nu+1}=\frac{\nu+1}{\nu}\,C_\nu-1-\frac1{2\nu}.
$$

Formula (4) satisfies this relation. The series (3) telescopes to $\psi(-\nu)=\psi(1-\nu)+1/\nu$, and with it both sides, divided by $\nu+1$, differ from $C_\nu/\nu$ by $-(2\nu+1)/[2\nu(\nu+1)]$. Hence (4), proved for $0<\nu<1$, holds for all positive non-integer $\nu$.

At integer $\nu=n$ the constant $C_\nu$ is infinite, and this has a plain meaning. For $\nu=1$ the function $z\,e^{-z/2}$ solves (1), decays, and vanishes at $z=0$. The step from $\nu$ to $\nu+1$ keeps the value zero at the origin. So at integer $\nu$ the decaying solution is a multiple of $s_n$ alone. These are the radial functions $u=rR$ of the s states of ordinary hydrogen, now living on a half-line. Close to $z=0$ neither $s_n$ nor its slope vanishes for $z>0$. For a given $n$ and sufficiently small $a$, no level therefore sits at integer $\nu$, and (2) can be used throughout.

The order of the levels can be fixed before any expansion. In one dimension the successive bound states have $0,1,2,\dots$ nodes, so even and odd states alternate and the lowest is even. For $0<\nu<1$ the integral $J$ is positive, and for $\nu=1$ the solution $z\,e^{-z/2}$ is positive as well. An odd state needs a zero at $z=2a/\nu>0$, so all odd levels have $\nu>1$ and lie above $-1/2$ hartree for every $a>0$. One even level, the ground level $\nu_0$, lies below the first odd one.

That the ground level has no lower limit as $a\to0$ follows from a trial function, without the analysis above. Take $e^{-\kappa|x|}$, whose squared norm is $1/\kappa$. The kinetic energy, half the mean of $u'^2$, is $\kappa^2/2$. The substitution $y=2\kappa(x+a)$ in the potential energy gives

$$
E(\kappa)=\frac{\kappa^2}{2}-2\kappa\int_0^\infty\frac{e^{-2\kappa x}}{x+a}\,dx
=\frac{\kappa^2}2-2\kappa\,e^{2\kappa a}E_1(2\kappa a).
$$

At $\kappa=2L$ the argument $4aL$ tends to zero with $a$, so $E_1\to L-\ln(4L)-\gamma$ and

$$
E_0\le 2L^2-4L\left[L-\ln(4L)-\gamma\right]+o(1)
=-2L^2+4L\left[\ln(4L)+\gamma\right]+o(1). \tag{5}
$$

The right side goes to $-\infty$, and so $\nu_0\to0$. For $a=0.01$ Å the best function of this family has $\kappa=2.51$ bohr$^{-1}$ and energy $-195.3$ eV, which is 10.1 eV, or 5% of the binding energy, above the true level. The true solution has $\kappa=1/0.2574=3.88$ bohr$^{-1}$ far out but zero slope at the origin, and one exponential cannot reproduce both.

## The levels as the cutoff shrinks

Energies are written $E=-1/(2\nu^2)$ in hartree, $a$ is the cutoff in bohr, and $L=\ln(1/a)$. In the variable $z=2(|x|+a)/\nu$ the decaying solution is $f_\nu=p_\nu+C_\nu s_\nu$, with $p_\nu=1-\nu z\ln z+\dots$, $s_\nu=z-\nu z^2/2+\dots$ and

$$
C_\nu=-\frac12-\nu\left[\psi(1-\nu)+2\gamma-1\right],\qquad
\psi(1-\nu)+\gamma=\sum_{k=1}^\infty\left(\frac1k-\frac1{k-\nu}\right).
$$

Even levels satisfy $f_\nu'=0$ and odd levels $f_\nu=0$, both at $z=2a/\nu$. Even and odd levels alternate. The ground level $\nu_0$ is even and tends to zero with $a$, while all odd levels have $\nu>1$.

The even condition is $C_\nu=-p_\nu'/s_\nu'$. At small $z$ we have $p_\nu'=-\nu\ln z-\nu+O(z\ln z)$ and $s_\nu'=1+O(z)$, so the right side is $\nu\ln z+\nu$ up to terms of order $z\ln z$. Inserting $C_\nu$, the single $\nu$ on each side cancels, and

$$
\frac12+\nu\left[\ln z+\psi(1-\nu)+2\gamma\right]=O(z\ln z),\qquad z=\frac{2a}\nu. \tag{6}
$$

For the ground level $\nu_0$ itself tends to zero, so we must check that $z$ is still small. The potential is nowhere below $-1/a$ and the kinetic energy is not negative, hence $E_0>-1/a$. This means $\nu_0^2>a/2$ and $z<2\sqrt{2a}$, which does tend to zero. Equation (6) then says that $\nu_0\ln(1/z)\to1/2$. Because $\ln(1/z)=L+\ln(\nu_0/2)<L$, it follows that $\nu_0$ is at least about $1/(2L)$. Therefore $z$ is at most of order $aL$, and division of (6) by $\nu_0$ leaves an error of at most order $aL^3$, which vanishes as $a\to0$:

$$
\frac1{2\nu_0}+\ln\frac{2a}{\nu_0}+\psi(1-\nu_0)+2\gamma=0 . \tag{7}
$$

For $0<\nu<1$ every term on the left that depends on $\nu$ falls as $\nu$ grows, and the sum runs from $+\infty$ to $-\infty$, so (7) has one root there. Its accuracy depends on $a$. At $a=0.01$ Å it gives $-197.1$ eV against the exact $-205.3$ eV, an error of 4% of the binding energy. At $0.0001$ Å the error is 0.3%, and at $10^{-8}$ Å it is below one part in a million.

To solve (7) for small $\nu_0$, set $y=1/(2\nu_0)$, so that $E_0=-2y^2$ and $2a/\nu_0=4ay$. Expanding the series for $\psi$ in powers of $\nu$ gives $\psi(1-\nu)=-\gamma-\nu\sum_k k^{-2}+O(\nu^2)=-\gamma-\pi^2\nu/6+O(\nu^2)$. With $\nu_0=1/(2y)$ equation (7) becomes

$$
y+\ln y=L-\ln4-\gamma+\frac{\pi^2}{12y}+O\!\left(\frac1{y^2}\right). \tag{8}
$$

Let $w$ be the solution without the last two terms, $w+\ln w=L-\ln4-\gamma$. Exponentiation gives $w\,e^w=e^{-\gamma}/(4a)$, so $w$ is the principal Lambert function of $e^{-\gamma}/(4a)$. Writing $y=w+\eta$ and subtracting the two equations,

$$
\eta+\ln\left(1+\frac\eta w\right)=\frac{\pi^2}{12w}+O\!\left(\frac1{w^2}\right)
\quad\Rightarrow\quad
\eta=\frac{\pi^2}{12w}+O\!\left(\frac1{w^2}\right).
$$

For small $a$ the ground level is now fixed by $y=1/(2\nu_0)=w+\eta$, where $w$ is a Lambert function of the cutoff and $\eta$ is a correction of order $1/w$. It remains to turn this into the ground energy and its limiting law, and to find how the odd and the excited even levels behave as $a\to0$.

Numbers in the example were calculated in double precision.
